# What the thermal quenching slope of acceptor luminescence in n-type GaN measures: a numerical check

```python
# Result under test: thermal quenching of acceptor luminescence in n-type GaN
# can measure acceptor ionisation, with no nonradiative capture at the acceptor:
#   G/I = 1 + b/a + b*tau*p1/NA,   p1 = (NV/g) exp(-EA/kT)
# G generation rate, I defect emission rate (both cm^-3 s^-1), a and b hole
# capture rates by the acceptor A and by all other channels (1/s), tau radiative
# lifetime of a hole on A, NA acceptor density, EA ionisation energy, g site
# degeneracy ratio, NV valence-band effective density of states.
# The law is compared with time integration of nonlinear rate equations.
# Energies in eV, densities in cm^-3, capture coefficients in cm^3/s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import odeint, quad
from scipy.optimize import brentq

K = sc.k / sc.e
G_SITE = 2.0
M_HOLE, M_ELECTRON, EPS_R = 1.0, 0.2, 9.5
DONOR_DEPTH = 0.03
SPLITTINGS = np.array([0.0, 0.006, 0.022])
T_LOW = 120.0
T_FIT = np.linspace(270.0, 340.0, 8)
T_DEEP = np.linspace(380.0, 430.0, 6)

BASE = dict(G=1e18, n0=3e16, NA=1e16, NS=2e15, CpA=5e-7, CpS=6e-7,
            CnA=1e-12, CnS=1e-7, B=5e-11, EA=0.40, ES=1.0,
            level_shift=0.0, barrier_A=0.0, barrier_S=0.0, cn_power=0.0,
            freeze=False, split=False, emit=1.0, nr0=0.0, Enr=0.0)


def band_density(T, mass):
    return 2e-6 * (2*np.pi*mass*sc.m_e*sc.k*T / sc.h**2)**1.5


def dark_electrons(T, s):
    """Electron density; n0 is the net donor density when freeze is True."""
    if not s["freeze"]:
        return s["n0"]
    n1 = 0.5 * band_density(T, M_ELECTRON) * np.exp(-DONOR_DEPTH/(K*T))
    half = 0.5 * (s["NA"] + n1)
    return -half + np.sqrt(half**2 + n1*s["n0"])


def coefficients(T, s):
    """Capture coefficients and hole emission rates at temperature T."""
    speed = np.sqrt(T/300.0)
    arr = 1/(K*300.0) - 1/(K*T)
    cpa = s["CpA"] * speed * np.exp(s["barrier_A"]*arr)
    cps = s["CpS"] * speed * np.exp(s["barrier_S"]*arr)
    cna = s["CnA"] * (T/300.0)**s["cn_power"]
    nv = band_density(T, M_HOLE)
    if s["split"]:
        nv *= np.mean(np.exp(-SPLITTINGS/(K*T)))
    depth = s["EA"] - s["level_shift"]*T
    p1 = s["emit"] * nv/G_SITE * np.exp(-depth/(K*T))
    q_s = cps * nv/G_SITE * np.exp(-s["ES"]/(K*T))
    cnr = cna * s["nr0"] * np.exp(-s["Enr"]/(K*T))
    return cpa, cps, cna, cnr, p1, q_s, dark_electrons(T, s)


def make_rhs(T, s, generation):
    cpa, cps, cna, cnr, p1, q_s, nd = coefficients(T, s)
    q_a, NA, NS, B, cns = cpa*p1, s["NA"], s["NS"], s["B"], s["CnS"]

    def rhs(y, t):
        p, ha, hs = y
        n = nd + p + ha + hs
        to_a = cpa*(NA - ha)*p - q_a*ha
        to_s = cps*(NS - hs)*p - q_s*hs
        return [generation - to_a - to_s - B*n*p,
                to_a - (cna + cnr)*n*ha, to_s - cns*n*hs]
    return rhs


OPTIONS = dict(rtol=1e-9, atol=1e-2, mxstep=100000)


def steady(T, s):
    """Integrate from darkness to steady state; return I and densities."""
    _, _, cna, cnr, _, _, nd = coefficients(T, s)
    y = odeint(make_rhs(T, s, s["G"]), [0.0, 0.0, 0.0],
               [0.0, 40/(cna*nd)], **OPTIONS)[-1]
    n = nd + y.sum()
    loss = (cna + cnr)*n*y[1] + s["CnS"]*n*y[2] + s["B"]*n*y[0]
    assert abs(loss/s["G"] - 1) < 1e-4
    return cna*n*y[1], y


def intensity(T, s):
    return steady(T, s)[0]


def decay_time(T, s):
    """Slow luminescence decay time after the excitation is switched off."""
    _, _, cna, _, _, _, nd = coefficients(T, s)
    t = np.linspace(0, 0.3, 31) / (cna*nd)
    y = odeint(make_rhs(T, s, 0.0), steady(T, s)[1], t, **OPTIONS)
    light = cna*(nd + y.sum(axis=1))*y[:, 1]
    return -1/np.polyfit(t[1:], np.log(light[1:]), 1)[0]


def law_terms(T, s):
    cpa, cps, cna, _, p1, _, nd = coefficients(T, s)
    a = cpa*s["NA"]
    b = cps*s["NS"] + s["B"]*nd
    return a, b, 1/(cna*nd), p1, cpa*p1


def law_yield(T, s):
    a, b, tau, p1, _ = law_terms(T, s)
    return 1/(1 + b/a + b*tau*p1/s["NA"])


def quench_fit(s):
    low = intensity(T_LOW, s)
    y = [np.log(low/intensity(T, s) - 1) for T in T_FIT]
    line = np.polyfit(1/(K*T_FIT), y, 1)
    return -line[0], line[1]


def deep_slope(s):
    y = [np.log(s["G"]/intensity(T, s)) for T in T_DEEP]
    return -np.polyfit(1/(K*T_DEEP), y, 1)[0]


def half_temperature(s):
    low = intensity(T_LOW, s)
    return brentq(lambda T: intensity(T, s)/low - 0.5, 180, 420, xtol=1e-3)


def law_half_temperature(s):
    def excess(T):
        a, b, tau, _, q = law_terms(T, s)
        return np.log(b/(a + b)*q*tau)
    return brentq(excess, 180, 420)


# Detailed balance: emission rate from equilibrium densities at 300 K.
T = 300.0
kT = K*T
fermi = 0.70
dos = (2*M_HOLE*sc.m_e*sc.k*T/sc.hbar**2)**1.5/(2*np.pi**2)*1e-6
integral = quad(lambda x: np.sqrt(x)/(np.exp(x + fermi/kT) + 1), 0, 60,
                epsabs=0, epsrel=1e-9, limit=200)[0]
neutral_to_ionised = G_SITE*np.exp((BASE["EA"] - fermi)/kT)
q_equilibrium = BASE["CpA"]*dos*integral/neutral_to_ionised
a, b, tau, p1, q = law_terms(T, BASE)
assert abs(q_equilibrium/q - 1) < 1e-5

# Steady-state law against the nonlinear model, unquenched to quenched.
errors = [abs(intensity(t, BASE)/BASE["G"]/law_yield(t, BASE) - 1)
          for t in (120, 200, 250, 275, 300, 340, 400, 430)]
assert max(errors) < 3e-3

# Fitted slope, and the correction for the temperature-dependent prefactor.
slope, intercept = quench_fit(BASE)
kT_mean = 1/np.mean(1/(K*T_FIT))
assert abs(slope - BASE["EA"] - 2*kT_mean) < 2e-3
raw_slope = np.polyfit(1/(K*T_FIT),
                       [np.log(intensity(t, BASE)) for t in T_FIT], 1)[0]

# Ionisation without another recombination channel gives no quenching.
closed = dict(BASE, NS=0.0, B=0.0)
closed_yield = intensity(340.0, closed)/closed["G"]
assert abs(closed_yield - 1) < 1e-3

# Capture barriers on the acceptor and on the competing centre.
deep = deep_slope(BASE)
deep_a = deep_slope(dict(BASE, barrier_A=0.10))
deep_s = deep_slope(dict(BASE, barrier_S=0.10))
assert abs(deep_a - deep) < 2e-3
assert abs(deep_s - deep - 0.10) < 3e-3

# Rival: activated nonradiative electron capture, with no hole emission.
rival = dict(BASE, emit=0.0, nr0=np.exp(intercept), Enr=slope)
low, low_r = intensity(T_LOW, BASE), intensity(T_LOW, rival)
T_SHOW = (250.0, 275.0, 300.0, 325.0)
curve = [intensity(t, BASE)/low for t in T_SHOW]
curve_r = [intensity(t, rival)/low_r for t in T_SHOW]
grid = np.linspace(200, 340, 15)
mismatch = max(abs(intensity(t, BASE)/low - intensity(t, rival)/low_r)
               for t in grid)
assert mismatch < 0.02

# With the dark electron density independent of temperature, both mechanisms
# shorten the lifetime by the factor that lowers intensity.
life_low, life = decay_time(T_LOW, BASE), decay_time(T, BASE)
life_low_r, life_r = decay_time(T_LOW, rival), decay_time(T, rival)
assert abs(life/life_low/curve[2] - 1) < 0.01
assert abs(life_r/life_low_r/curve_r[2] - 1) < 0.01

# Free-hole density relative to the same model without thermal activation.
off = dict(BASE, emit=0.0)
p_off = steady(340.0, off)[1][0]
rise = steady(340.0, BASE)[1][0]/p_off
rise_r = steady(340.0, rival)[1][0]/p_off
a4, b4, tau4, _, q4 = law_terms(340.0, BASE)
rise_law = (1 + q4*tau4)/(1 + b4/(a4 + b4)*q4*tau4)
assert abs(rise/rise_law - 1) < 5e-3
assert abs(rise_r - 1) < 5e-3

# Half-quenching temperature: doping and amount of competing recombination.
doped = dict(BASE, n0=10*BASE["n0"])
fewer = dict(BASE, NS=0.1*BASE["NS"])
half, half_doped, half_fewer = [half_temperature(s)
                                for s in (BASE, doped, fewer)]
for found, s in ((half, BASE), (half_doped, doped), (half_fewer, fewer)):
    assert abs(found - law_half_temperature(s)) < 0.5
half_r = half_temperature(rival)
half_r_doped = half_temperature(dict(rival, n0=doped["n0"]))
assert abs(half_r_doped - half_r) < 0.5
assert half_doped - half > 10

# Size of neglected effects, each by a new fit of the nonlinear model.
shift_freeze = quench_fit(dict(BASE, freeze=True))[0] - slope
shift_cn = quench_fit(dict(BASE, cn_power=-0.5))[0] - slope
shift_split = quench_fit(dict(BASE, split=True))[0] - slope
shift_level = quench_fit(dict(BASE, level_shift=1e-4))[0] - slope
shift_power = quench_fit(dict(BASE, G=100*BASE["G"]))[0] - slope
assert abs(shift_cn - 0.5*kT_mean) < 2e-3
assert 0 < shift_split < SPLITTINGS.max()
assert abs(shift_level) < 1e-3
ions = BASE["n0"] + 2*BASE["NA"]
coulomb = sc.e/(4*np.pi*sc.epsilon_0*EPS_R)*(ions*1e6)**(1/3)
filling = steady(T_LOW, BASE)[1][1]/BASE["NA"]
filling_power = steady(T_LOW, dict(BASE, G=100*BASE["G"]))[1][1]/BASE["NA"]
ionised = dark_electrons(T, dict(BASE, freeze=True))/BASE["n0"]
v_e = 100*np.sqrt(8*sc.k*T/(np.pi*M_ELECTRON*sc.m_e))
prefactor = rival["nr0"]*BASE["CnA"]

print(f"Input EA {BASE['EA']:.2f} eV; site degeneracy ratio {G_SITE:.0f}")
print(f"Input n {BASE['n0']:.1e}, NA {BASE['NA']:.1e}, "
      f"competitor NS {BASE['NS']:.1e} cm^-3")
print(f"Input hole capture at 300 K: A {BASE['CpA']:.1e}, "
      f"S {BASE['CpS']:.1e} cm^3/s")
print(f"Input electron capture: A {BASE['CnA']:.1e}, "
      f"S {BASE['CnS']:.1e} cm^3/s")
print(f"Input band-edge coefficient {BASE['B']:.1e} cm^3/s; "
      f"G {BASE['G']:.1e} cm^-3 s^-1")
print(f"Input masses: hole {M_HOLE:.1f}, electron {M_ELECTRON:.1f} m0; "
      f"permittivity {EPS_R:.1f}; S depth {BASE['ES']:.1f} eV")
print(f"NV at 300 K {band_density(T, M_HOLE):.3e} cm^-3; p1 {p1:.3e} cm^-3")
print(f"Hole rates at 300 K: a {a:.3e}, b {b:.3e} 1/s")
print(f"Unquenched yield eta0 {a/(a+b):.4f}; tau {tau*1e6:.2f} us")
print(f"Hole emission rate at 300 K: law {q:.4e}, "
      f"equilibrium {q_equilibrium:.4e} 1/s")
print(f"Quenching term (1-eta0)*Q*tau at 300 K {b/(a+b)*q*tau:.3f}")
print(f"Largest relative error of law, 120-430 K {max(errors):.1e}")
print(f"Fit {T_FIT[0]:.0f}-{T_FIT[-1]:.0f} K: slope of ln(Ilow/I-1) "
      f"{slope:.4f} eV")
print(f"Correction 2kT {2*kT_mean:.4f} eV; recovered EA "
      f"{slope-2*kT_mean:.4f} eV = {(slope-2*kT_mean)*1000:.1f} meV")
print(f"Slope of raw ln I in same window {raw_slope:.4f} eV")
print(f"Yield at 340 K with no other channel {closed_yield:.5f}")
print(f"Slope of ln(G/I), {T_DEEP[0]:.0f}-{T_DEEP[-1]:.0f} K: {deep:.4f} eV")
print(f"Same, 0.10 eV hole barrier at A: {deep_a:.4f} eV")
print(f"Same, 0.10 eV hole barrier at S: {deep_s:.4f} eV")
print(f"Rival: barrier {slope:.4f} eV, ratio prefactor {rival['nr0']:.2e}")
print(f"Rival capture prefactor {prefactor:.2e} cm^3/s; "
      f"cross section {prefactor/v_e*1e14:.0f} nm^2")
for t, x, y in zip(T_SHOW, curve, curve_r):
    print(f"I/Ilow at {t:.0f} K: hole escape {x:.4f}, rival {y:.4f}")
print(f"Largest difference of I/Ilow, 200-340 K {mismatch:.4f}")
print(f"Decay time, escape: 120 K {life_low*1e6:.2f}, "
      f"300 K {life*1e6:.3f} us")
print(f"Decay time, rival: 120 K {life_low_r*1e6:.2f}, "
      f"300 K {life_r*1e6:.3f} us")
print(f"Free-hole rise at 340 K: escape {rise:.3f} (law {rise_law:.3f}), "
      f"rival {rise_r:.3f}")
print(f"Half-quenching T, escape: {half:.1f} K; n x10: {half_doped:.1f} K")
print(f"Half-quenching T, rival: {half_r:.1f} K; n x10: {half_r_doped:.1f} K")
print(f"Half-quenching T, escape with NS/10: {half_fewer:.1f} K")
print(f"Slope shift, donor freeze-out (depth {DONOR_DEPTH*1000:.0f} meV): "
      f"{shift_freeze*1000:+.1f} meV")
print(f"Freeze-out: n / net donor density at 300 K {ionised:.3f}")
print(f"Slope shift, electron capture as T^-1/2: {shift_cn*1000:+.1f} meV")
print(f"Slope shift, valence bands at 0, 6, 22 meV: "
      f"{shift_split*1000:+.1f} meV")
print(f"Level shift 0.1 meV/K: EA(300 K) {BASE['EA']-1e-4*T:.3f} eV; "
      f"slope shift {shift_level*1000:+.2f} meV")
print(f"Slope shift, G x100: {shift_power*1000:+.1f} meV")
print(f"Acceptor filling at 120 K: {filling:.2e}; G x100: "
      f"{filling_power:.3f}")
print(f"Coulomb lowering estimate {coulomb*1000:.1f} meV")
print(f"Degeneracy measure n/NC at 300 K "
      f"{BASE['n0']/band_density(T, M_ELECTRON):.4f}; n x10: "
      f"{doped['n0']/band_density(T, M_ELECTRON):.3f}")
print("all good")
```

It prints:

```
Input EA 0.40 eV; site degeneracy ratio 2
Input n 3.0e+16, NA 1.0e+16, competitor NS 2.0e+15 cm^-3
Input hole capture at 300 K: A 5.0e-07, S 6.0e-07 cm^3/s
Input electron capture: A 1.0e-12, S 1.0e-07 cm^3/s
Input band-edge coefficient 5.0e-11 cm^3/s; G 1.0e+18 cm^-3 s^-1
Input masses: hole 1.0, electron 0.2 m0; permittivity 9.5; S depth 1.0 eV
NV at 300 K 2.509e+19 cm^-3; p1 2.392e+12 cm^-3
Hole rates at 300 K: a 5.000e+09, b 1.202e+09 1/s
Unquenched yield eta0 0.8063; tau 33.33 us
Hole emission rate at 300 K: law 1.1962e+06, equilibrium 1.1962e+06 1/s
Quenching term (1-eta0)*Q*tau at 300 K 7.725
Largest relative error of law, 120-430 K 6.2e-04
Fit 270-340 K: slope of ln(Ilow/I-1) 0.4520 eV
Correction 2kT 0.0523 eV; recovered EA 0.3998 eV = 399.8 meV
Slope of raw ln I in same window 0.3876 eV
Yield at 340 K with no other channel 1.00000
Slope of ln(G/I), 380-430 K: 0.4689 eV
Same, 0.10 eV hole barrier at A: 0.4690 eV
Same, 0.10 eV hole barrier at S: 0.5692 eV
Rival: barrier 0.4520 eV, ratio prefactor 3.05e+08
Rival capture prefactor 3.05e-04 cm^3/s; cross section 1267 nm^2
I/Ilow at 250 K: hole escape 0.8045, rival 0.8098
I/Ilow at 275 K: hole escape 0.3861, rival 0.3871
I/Ilow at 300 K: hole escape 0.1147, rival 0.1142
I/Ilow at 325 K: hole escape 0.0325, rival 0.0325
Largest difference of I/Ilow, 200-340 K 0.0053
Decay time, escape: 120 K 33.28, 300 K 3.821 us
Decay time, rival: 120 K 33.28, 300 K 3.803 us
Free-hole rise at 340 K: escape 5.084 (law 5.095), rival 0.998
Half-quenching T, escape: 268.4 K; n x10: 304.4 K
Half-quenching T, rival: 268.5 K; n x10: 268.6 K
Half-quenching T, escape with NS/10: 300.9 K
Slope shift, donor freeze-out (depth 30 meV): -6.1 meV
Freeze-out: n / net donor density at 300 K 0.904
Slope shift, electron capture as T^-1/2: +13.0 meV
Slope shift, valence bands at 0, 6, 22 meV: +6.4 meV
Level shift 0.1 meV/K: EA(300 K) 0.370 eV; slope shift +0.03 meV
Slope shift, G x100: -5.8 meV
Acceptor filling at 120 K: 2.68e-03; G x100: 0.235
Coulomb lowering estimate 5.6 meV
Degeneracy measure n/NC at 300 K 0.0134; n x10: 0.134
all good
```
